# Threshold energy for pair creation by a fast electron in parabolic bands: a numerical check

```python
"""Pair-creation threshold of a conduction electron in parabolic bands.

Result under test: the least initial kinetic energy, from the band edge, is
    E_th = gap * (2*me + mh) / (me + mh),
for me, mh = electron and hole masses and both band edges at one wavevector.
The initial electron (wavevector K) becomes two electrons and one hole.
Energy and momentum are conserved. Internal units: Hartree atomic units.
The search below varies the product velocities and never uses the formula.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
FIELD_AU = const.physical_constants["atomic unit of electric field"][0]
KB_EV = const.k / const.e
BOHR_NM = BOHR_M * 1e9


def formula(me, mh, gap):
    return gap * (2 * me + mh) / (me + mh)


def energies(velocities, me, mh):
    """Initial and final kinetic energy; velocities: (..., 3 products, axes)."""
    masses = np.array([me, me, mh])
    total = np.sum(masses * velocities, axis=-2)
    initial = np.sum(total**2 / (2 * np.asarray(me)), axis=-1)
    final = np.sum(masses * velocities**2, axis=(-2, -1)) / 2
    return initial, final


def search(me_axes, mh_axes, gap, starts=8):
    """Lowest initial energy over all processes, and the product velocities.

    Both kinetic energies scale with velocity squared, so the ratio
    initial/final is maximised first, and the best set of velocities is then
    rescaled to satisfy energy conservation.
    """
    me, mh = np.array(me_axes, float), np.array(mh_axes, float)
    rng = np.random.default_rng(3)

    def objective(x):
        initial, final = energies(x.reshape(3, -1), me, mh)
        return -initial / final

    runs = [minimize(objective, rng.normal(size=3 * me.size), method="BFGS",
                     options={"gtol": 1e-7}) for _ in range(starts)]
    best = min(runs, key=lambda run: run.fun).x.reshape(3, -1)
    initial, final = energies(best, me, mh)
    scale = np.sqrt(gap / (initial - final))
    return initial * scale**2, best * scale


# Inputs: rough typical values for tellurium; the field is a free choice.
gap_ev, me, mh = 0.33, 0.09, 0.15
me_perp, me_par, mh_perp, mh_par = 0.10, 0.07, 0.11, 0.26
c_axis_nm, field_mv_cm = 0.593, 0.02
gap = gap_ev / HARTREE_EV
field = field_mv_cm * 1e8 / FIELD_AU

# Threshold for several mass ratios, by search in three dimensions.
ratios = [0.01, 1.0, 5.0, 100.0]
searched = []
for ratio in ratios:
    value, _ = search([1.0] * 3, [ratio] * 3, 1.0)
    assert abs(value / formula(1.0, ratio, 1.0) - 1) < 1e-6
    searched.append(value)
assert abs(searched[1] - 1.5) < 1e-6

# Example: threshold, common velocity and sharing of the energy.
threshold, products = search([me] * 3, [mh] * 3, gap)
assert abs(threshold / formula(me, mh, gap) - 1) < 1e-6
mean_velocity = products.mean(axis=0)
speed = np.linalg.norm(mean_velocity)
assert np.max(np.abs(products - mean_velocity)) < 1e-3 * speed
product_energy = np.array([me, me, mh]) * np.sum(products**2, axis=1) / 2
total_mass = 2 * me + mh
share_e = me**2 * gap / (total_mass * (me + mh))
share_h = me * mh * gap / (total_mass * (me + mh))
assert np.allclose(product_energy, [share_e, share_e, share_h], rtol=3e-3)
hole_threshold, _ = search([mh] * 3, [me] * 3, gap)
assert abs((threshold + hole_threshold) / (3 * gap) - 1) < 1e-6

# Random processes never lie below the formula, and some come close to it.
rng = np.random.default_rng(11)
sample = np.array([1.0, 0, 0]) + 0.3 * rng.normal(size=(200000, 3, 3))
initial, final = energies(sample, np.full(3, me), np.full(3, mh))
allowed = initial > final
sample_energy = gap * initial[allowed] / (initial - final)[allowed]
assert sample_energy.min() >= formula(me, mh, gap) * (1 - 1e-12)
assert sample_energy.min() < 1.01 * formula(me, mh, gap)

# The square-completion identity for arbitrary product velocities.
masses = np.array([me, me, mh])[:, None]
trial = rng.normal(size=(3, 3))
total_k = np.sum(masses * trial, axis=0)
internal = np.sum(masses * (trial - total_k / total_mass)**2) / 2
direct = np.sum(masses * trial**2) / 2
assert np.isclose(direct, total_k @ total_k / (2 * total_mass) + internal)

# Above threshold a process exists: split the electrons sideways.
for factor in (1.0, 1.1, 3.0):
    energy = factor * formula(me, mh, gap)
    common = np.sqrt(2 * me * energy) / total_mass
    surplus = (energy - formula(me, mh, gap)) * (me + mh) / total_mass
    side = np.sqrt(surplus / me)
    event = np.array([[common, side], [common, -side], [common, 0]])
    before, after = energies(event, np.full(2, me), np.full(2, mh))
    assert np.isclose(before, energy) and np.isclose(before, gap + after)

# Anisotropic masses: each axis alone, then all directions together.
axis_perp, _ = search([me_perp], [mh_perp], gap)
axis_par, _ = search([me_par], [mh_par], gap)
assert np.isclose(axis_perp, formula(me_perp, mh_perp, gap), rtol=1e-6)
assert np.isclose(axis_par, formula(me_par, mh_par, gap), rtol=1e-6)
all_directions, _ = search([me_perp, me_perp, me_par],
                           [mh_perp, mh_perp, mh_par], gap, starts=12)
assert np.isclose(all_directions, min(axis_perp, axis_par), rtol=1e-5)


# Non-parabolic conduction band: E*(1 + a*E) = k^2/(2*me); parabolic hole.
def band_energy(k, a):
    return k**2 / me / (1 + np.sqrt(1 + 2 * a * k**2 / me))


def shortfall(k_final, a):
    """Final minus initial energy when all products share one velocity."""
    velocity = k_final / me / np.sqrt(1 + 2 * a * k_final**2 / me)
    k_initial = 2 * k_final + mh * velocity
    final_energy = gap + 2 * band_energy(k_final, a) + mh * velocity**2 / 2
    return final_energy - band_energy(k_initial, a), k_initial


def nonparabolic_threshold(a):
    root = brentq(lambda k: shortfall(k, a)[0], 1e-6, 10.0, xtol=1e-14)
    k_initial = shortfall(root, a)[1]
    return band_energy(k_initial, a), k_initial


assert np.isclose(nonparabolic_threshold(0.0)[0], threshold, rtol=1e-6)
bend_values = [0.1, 0.25, 0.5]
bent = [nonparabolic_threshold(b / gap) for b in bend_values]
for bend, (energy, k_initial) in zip(bend_values, bent):
    def balance(x, a=bend / gap, k0=k_initial, e0=energy):
        k1, k2 = x[:2] * k0, x[2:] * k0
        kh = np.array([k0, 0.0]) - k1 - k2
        final_e = (band_energy(np.linalg.norm(k1), a)
                   + band_energy(np.linalg.norm(k2), a) + kh @ kh / (2 * mh))
        return (gap + final_e - e0) / gap
    least = minimize(balance, [0.5, 0.1, 0.2, -0.2], method="BFGS").fun
    assert abs(least) < 1e-6
critical_bend = (1 + mh / (2 * me)) / 2
k_scan = np.geomspace(1e-4, 1e3, 400)
gap_scan = np.array([shortfall(k, 1 / gap)[0] for k in k_scan]) / gap
assert np.all(np.diff(gap_scan) < 1e-9) and gap_scan.min() > 0
assert abs(gap_scan[-1] - (1 - critical_bend)) < 1e-5
assert shortfall(1e3, 0.99 * critical_bend / gap)[0] < 0
assert shortfall(1e3, 1.01 * critical_bend / gap)[0] > 0

# Interband tunnelling exponent for a symmetric two-band barrier.
reduced = me * mh / (me + mh)
barrier = quad(lambda s: np.sqrt(max(0.0, 1 - s * s)), -1, 1)[0]
exponent = 2 / field * np.sqrt(reduced * gap) * gap / 2 * barrier
assert np.isclose(exponent, np.pi * np.sqrt(reduced) * gap**1.5 / (2 * field),
                  rtol=1e-6)


# Intrinsic carriers (one valley, Boltzmann) and blocking of final states.
def band_density(mass, kt):
    integral = quad(lambda t: 2 * t * t * np.exp(-t * t), 0, 12)[0]
    value = (2 * mass * kt)**1.5 / (2 * np.pi**2) * integral
    assert np.isclose(value, 2 * (mass * kt / (2 * np.pi))**1.5, rtol=1e-7)
    return value


thermal = []
for temperature in (77.0, 300.0):
    kt = KB_EV * temperature / HARTREE_EV
    n_c, n_v = band_density(me, kt), band_density(mh, kt)
    n_i = np.sqrt(n_c * n_v) * np.exp(-gap / (2 * kt))
    blocking = n_i / n_c * np.exp(-share_e / kt)
    thermal.append((temperature, kt * HARTREE_EV,
                    n_i / (BOHR_M * 100)**3, blocking))

k_start = np.sqrt(2 * me * threshold)
k_nm = k_start / BOHR_NM
flight_nm = threshold / field * BOHR_NM
wave_nm = 2 * np.pi / k_nm
wave_gain_ev = field * 2 * np.pi / k_start * HARTREE_EV

for ratio, value in zip(ratios, searched):
    print(f"search: mh/me = {ratio:g}, threshold/gap = {value:.4f}")
print(f"input gap = {gap_ev:.2f} eV")
print(f"input isotropic masses: me = {me:.2f}, mh = {mh:.2f} (electron masses)")
print(f"input field = {field_mv_cm:.3f} MV/cm")
print(f"formula threshold/gap = {formula(me, mh, 1.0):.4f}")
print(f"formula threshold = {formula(me, mh, gap) * HARTREE_EV:.4f} eV")
print(f"searched threshold = {threshold * HARTREE_EV:.4f} eV")
print(f"relative difference = {abs(threshold/formula(me, mh, gap)-1):.1e}")
print(f"lowest of random processes = {sample_energy.min()*HARTREE_EV:.4f} eV")
print(f"hole-initiated threshold = {hole_threshold * HARTREE_EV:.4f} eV")
print(f"each final electron, kinetic energy = {share_e*HARTREE_EV:.4f} eV")
print(f"final hole, kinetic energy = {share_h * HARTREE_EV:.4f} eV")
print(f"initial wavevector from band edge = {k_nm:.3f} 1/nm")
print(f"input c-axis lattice length = {c_axis_nm:.3f} nm")
print(f"initial wavevector/(pi/c), isotropic masses = {k_nm * c_axis_nm / np.pi:.3f}")
print(f"collision-free acceleration distance = {flight_nm:.1f} nm")
print(f"input masses across c: me = {me_perp:.2f}, mh = {mh_perp:.2f}")
print(f"input masses along c: me = {me_par:.2f}, mh = {mh_par:.2f}")
print(f"threshold across c axis = {axis_perp * HARTREE_EV:.4f} eV")
print(f"threshold along c axis = {axis_par * HARTREE_EV:.4f} eV")
print(f"lowest over all directions = {all_directions * HARTREE_EV:.4f} eV")
for bend, (energy, _) in zip(bend_values, bent):
    print(f"non-parabolic a*gap = {bend:.2f}: "
          f"threshold = {energy * HARTREE_EV:.4f} eV")
print(f"a*gap at which the threshold disappears = {critical_bend:.4f}")
print(f"a*gap = 1: least energy shortfall/gap = {gap_scan.min():.4f}")
print(f"threshold minus gap = {(threshold - gap) * HARTREE_EV:.4f} eV")
for temperature, kt_ev, density, blocking in thermal:
    print(f"at {temperature:.0f} K: kT = {kt_ev:.4f} eV")
    print(f"at {temperature:.0f} K: intrinsic density = {density:.2e} cm^-3")
    print(f"at {temperature:.0f} K: final-state occupation = {blocking:.1e}")
print(f"wavelength for wavevector from band edge = {wave_nm:.2f} nm")
print(f"field energy gain in one wavelength = {wave_gain_ev:.4f} eV")
print(f"tunnelling exponent = {exponent:.1f}")
print(f"tunnelling factor exp(-exponent) = {np.exp(-exponent):.1e}")
print("all tests passed")
```

Output:

```
search: mh/me = 0.01, threshold/gap = 1.9901
search: mh/me = 1, threshold/gap = 1.5000
search: mh/me = 5, threshold/gap = 1.1667
search: mh/me = 100, threshold/gap = 1.0099
input gap = 0.33 eV
input isotropic masses: me = 0.09, mh = 0.15 (electron masses)
input field = 0.020 MV/cm
formula threshold/gap = 1.3750
formula threshold = 0.4538 eV
searched threshold = 0.4538 eV
relative difference = 2.2e-16
lowest of random processes = 0.4540 eV
hole-initiated threshold = 0.5362 eV
each final electron, kinetic energy = 0.0338 eV
final hole, kinetic energy = 0.0563 eV
initial wavevector from band edge = 1.035 1/nm
input c-axis lattice length = 0.593 nm
initial wavevector/(pi/c), isotropic masses = 0.195
collision-free acceleration distance = 226.9 nm
input masses across c: me = 0.10, mh = 0.11
input masses along c: me = 0.07, mh = 0.26
threshold across c axis = 0.4871 eV
threshold along c axis = 0.4000 eV
lowest over all directions = 0.4000 eV
non-parabolic a*gap = 0.10: threshold = 0.4784 eV
non-parabolic a*gap = 0.25: threshold = 0.5262 eV
non-parabolic a*gap = 0.50: threshold = 0.6669 eV
a*gap at which the threshold disappears = 0.9167
a*gap = 1: least energy shortfall/gap = 0.0833
threshold minus gap = 0.1238 eV
at 77 K: kT = 0.0066 eV
at 77 K: intrinsic density = 2.05e+06 cm^-3
at 77 K: final-state occupation = 1.4e-13
at 300 K: kT = 0.0259 eV
at 300 K: intrinsic density = 1.68e+15 cm^-3
at 300 K: final-state occupation = 6.7e-04
wavelength for wavevector from band edge = 6.07 nm
field energy gain in one wavelength = 0.0121 eV
tunnelling exponent = 127.9
tunnelling factor exp(-exponent) = 2.8e-56
all tests passed
```
